# Occupancy noise of interface traps uniform in energy: a program that tests the result

```python
"""Occupancy noise of interface traps uniform in energy.
Result under test (one-sided spectrum of the trapped electron number):
    S(w) = 2 kT D A ln(1 + w^2 t^2) / (w^2 t)
D: traps per area and energy, A: area, t = 1/(c n): capture time,
c: capture coefficient, n: surface electron density, w: angular frequency.
Reduced variables: u = (E - E_F)/kT, y = w t, M = kT D A; f = occupancy.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import expit, gamma


def close(a, b, tol):
    assert abs(a - b) <= tol * abs(b), (a, b, tol)


def trapezoid(values, step):
    return step * (np.sum(values) - 0.5 * (values[0] + values[-1]))


def shape(y):
    """Closed form S/(M t)."""
    return 2 * np.log1p(y * y) / (y * y)


def exponent(y):
    """Closed form of -d ln S / d ln w."""
    return 2 - 2 * y * y / ((1 + y * y) * np.log1p(y * y))


def susceptibility(y):
    """Closed form of the trap response divided by D."""
    return np.arctan(y) / y - 0.5j * np.log1p(y * y) / y


def master_spectrum(y, low=-35.0, high=20.0, cells=5500):
    """S/(M t) from the resolvent of the two-state rate matrix."""
    u = np.linspace(low, high, cells + 1)
    emission = np.exp(u)
    matrix = np.zeros((u.size, 2, 2), complex)
    matrix[:, 0, 0] = 1j * y + 1
    matrix[:, 0, 1] = -emission
    matrix[:, 1, 0] = -1
    matrix[:, 1, 1] = 1j * y + emission
    filled = 1 / (1 + emission)
    empty = emission / (1 + emission)
    start = np.stack([-filled * empty, filled * empty], axis=1)[..., None]
    solution = np.linalg.solve(matrix, start.astype(complex))
    return trapezoid(4 * solution[:, 1, 0].real, u[1] - u[0])


# Single trap: autocovariance from the matrix exponential, then transform
for u, y in ((-1.5, 0.7), (0.0, 2.0), (1.2, 3.0)):
    rates = np.array([[-1.0, np.exp(u)], [1.0, -np.exp(u)]])
    stationary = expm(rates * 200)[1, 1]
    end = 35 / (1 + np.exp(u))
    value = quad(lambda s: stationary * (expm(rates * s)[1, 1] - stationary)
                 * np.cos(y * s), 0, end, limit=200)[0]
    f = expit(-u)
    close(4 * value, 4 * f * f * (1 - f) / (1 + (y * f) ** 2), 1e-6)

# Sum over energy, local exponent, truncation at band edges, total variance
for y in (0.01, 0.3, 1.0, 2.0, 10.0, 100.0):
    close(master_spectrum(y), shape(y), 1e-6)
    h = 0.01
    slope = -np.log(master_spectrum(y * np.exp(h))
                    / master_spectrum(y * np.exp(-h))) / (2 * h)
    assert abs(slope - exponent(y)) < 1e-4
f_high, f_low = expit(1.0), expit(-2.0)
close(master_spectrum(3.0, -1.0, 2.0),
      2 * np.log((1 + 9 * f_high**2) / (1 + 9 * f_low**2)) / 9, 1e-5)
total = quad(shape, 0, 1)[0] + quad(shape, 1, np.inf)[0]
close(total / (2 * np.pi), 1.0, 1e-6)
assert np.all(np.diff(exponent(np.logspace(-2, 6, 400))) > 0)

# Variance is uniform in relaxation time; fast traps are uniform in its log
du = 0.001
u_grid = np.arange(-35, 20, du) + du / 2
f_grid = expit(-u_grid)
relaxation = 1 / (1 + np.exp(u_grid))
variance = f_grid * expit(u_grid)
for x in (0.1, 0.5, 0.9):
    assert abs(variance[relaxation < x].sum() * du - x) < 1e-3
for x in (1e-4, 1e-3):
    count = np.sum((relaxation > x) & (relaxation < 10 * x)) * du
    close(count, np.log(10), 0.01)

# Random simulation of many traps, sampled every 0.05 t
rng = np.random.default_rng(7)
spacing, groups, steps, dt = 0.25, 16, 2**16, 0.05
levels = np.arange(-10, 10, spacing) + spacing / 2
total_rate = 1 + np.exp(levels)
decay = np.exp(-dt * total_rate)
fill = ((1 - decay) / total_rate).astype(np.float32)
stay = (fill + decay).astype(np.float32)
state = rng.random((groups, levels.size)) < 1 / total_rate
record = np.empty((steps, groups))
for step in range(steps):
    draw = rng.random(state.shape, dtype=np.float32)
    state = draw < np.where(state, stay, fill)
    record[step] = state.sum(axis=1)
record -= np.sum(1 / total_rate)
power = 2 * dt / steps * np.mean(np.abs(np.fft.rfft(record, axis=0))**2, axis=1)
omega = 2 * np.pi * np.fft.rfftfreq(steps, dt)
simulation_ratio = []
for low, high in ((0.01, 0.2), (0.8, 1.2), (2.5, 3.5)):
    band = (omega > low) & (omega < high)
    ratio = power[band].mean() / (shape(omega[band]).mean() / spacing)
    # statistical error is one to three percent
    assert abs(ratio - 1) < 0.10
    simulation_ratio.append(ratio)

# Response, fluctuation-dissipation theorem and feedback at fixed gate voltage
cell = 0.1
u_cells = np.arange(-25, 20, cell) + cell / 2
rate = 1 + np.exp(u_cells)
drive = cell * expit(u_cells)
noise = 4 * cell * expit(-u_cells) * expit(u_cells) * rate
coupling = 0.5
for y in (0.3, 3.0):
    response = np.sum(drive / (1j * y + rate))
    assert abs(response - susceptibility(y)) < 1e-6
    close(-4 * response.imag / y, master_spectrum(y), 1e-6)
    system = np.diag(1j * y + rate) + coupling * np.outer(
        drive, np.ones(u_cells.size))
    transfer = np.linalg.solve(system.T, np.ones(u_cells.size))
    fed_back = np.sum(np.abs(transfer) ** 2 * noise)
    close(fed_back, shape(y) / abs(1 + coupling * susceptibility(y))**2, 1e-6)
    gate_gain = 1 - coupling * np.sum(transfer * drive)
    close(fed_back / abs(gate_gain) ** 2, shape(y), 1e-6)

# Example: rough typical values for a Si/SiO2 transistor in weak inversion
temperature = 300.0                 # K
area = 1e-7                         # cm^2
trap_density = 1e11                 # 1/(cm^2 eV)
capture_coefficient = 1e-9          # cm^3/s
surface_density = 1e15              # 1/cm^3
oxide_nm = 10.0
doping = 1e17                       # acceptors, 1/cm^3
intrinsic = 1e10                    # 1/cm^3
gap = 1.12                          # eV
eps_si, eps_ox = 11.7, 3.9
potential_spread = 0.04             # eV, standard deviation
oxide_traps = 1e17                  # 1/(cm^3 eV)
tunnel_nm = 0.1
tilt_energy = 0.1                   # eV, D grows as exp(E/tilt_energy)
hot = 400.0                         # K

q, hbar = sc.e, sc.hbar
kT = sc.k * temperature / q
t = 1 / (capture_coefficient * surface_density)
M = kT * trap_density * area
plateau = 2 * M * t
y_half = brentq(lambda y: shape(y) - 1, 0.1, 10)
y_one = brentq(lambda y: exponent(y) - 1, 0.1, 10)
to_khz = 1e-3 / (2 * np.pi * t)


def window_decades(function):
    """Decades over which the exponent lies between 0.9 and 1.1."""
    ends = [brentq(lambda z: function(np.exp(z)) - e, np.log(1e-3), np.log(1e4))
            for e in (0.9, 1.1)]
    return (ends[1] - ends[0]) / np.log(10)


# Electrostatics (SI inside, capacitances in F/cm^2)
bending = kT * np.log(surface_density * doping / intrinsic**2)
width = np.sqrt(2 * eps_si * sc.epsilon_0 * bending / (q * doping * 1e6))
field = q * doping * 1e6 * width / (eps_si * sc.epsilon_0)
oxide_field = field * eps_si / eps_ox
c_ox = eps_ox * sc.epsilon_0 / (oxide_nm * 1e-9) * 1e-4
c_dep = eps_si * sc.epsilon_0 / width * 1e-4
c_trap = q * trap_density
c_inv = q * surface_density * (kT / field * 100) / kT
feedback = 1 / (1 + c_trap / (c_ox + c_dep)) ** 2
gate_noise = np.sqrt(plateau) * q / (area * c_ox)

# Lateral Gaussian spread of surface potential: t becomes log-normal
sigma = potential_spread / kT
v = np.linspace(-9 * sigma, 9 * sigma, 3001)
weight = np.exp(-v**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))


def smeared(y):
    return trapezoid(weight * np.exp(v) * shape(y * np.exp(v)), v[1] - v[0])


def smeared_exponent(y):
    h = 0.01
    return -np.log(smeared(y * np.exp(h)) / smeared(y * np.exp(-h))) / (2 * h)


smear_factor = np.exp(sigma**2 / 2)
close(smeared(1e-5) / 2, smear_factor, 1e-3)
y_half_smeared = brentq(lambda y: smeared(y) - smear_factor, 1e-3, 10)

# Oxide traps reached by tunnelling: t grows as exp(depth/tunnel length)
sheet_per_decay = oxide_traps * tunnel_nm * 1e-7
corner = sheet_per_decay / (2 * trap_density * t)
y_corner = 2 * np.pi * corner * t
depth = np.linspace(0, oxide_nm / tunnel_nm, 20001)
oxide_sum = trapezoid(np.exp(depth) * shape(y_corner * np.exp(depth)),
                      depth[1] - depth[0])
# the missing part below zero depth is of relative size y/pi
close(oxide_sum, 2 * np.pi / y_corner, 0.02)
oxide_at_1khz = kT * area * sheet_per_decay / 1e3

# Density tilted in energy
tilt = kT / tilt_energy
tilt_factor = gamma(2 - tilt) * gamma(1 + tilt)
close(2 * np.sum(f_grid * variance * np.exp(tilt * u_grid)) * du,
      tilt_factor, 1e-5)


def hole_loss(ratio):
    """Relative loss of plateau for hole/electron capture rate ratio."""
    x = ratio * np.exp(-u_grid)
    return 2 * du * np.sum(f_grid * variance * x / (1 + x))


close(1 - hole_loss(1.0), 1 / 3, 1e-5)
hole_ratio = (intrinsic / surface_density) ** 2

# Confinement in the surface field, two valley ladders of silicon
# (valleys, mass normal to surface, mass in the plane), rough masses
ladders = ((2, 0.92, 0.19), (4, 0.19, np.sqrt(0.19 * 0.92)))
kT_J = sc.k * temperature
band_density = sum(2 * g * (sc.m_e * kT_J / (2 * np.pi * hbar**2)) ** 1.5
                   * md * np.sqrt(mz) for g, mz, md in ladders)


def sheet_ratio(surface_field):
    """Quantum over classical sheet density in a linear potential."""
    s = 3 * np.pi * (4 * np.arange(1, 4001) - 1) / 8
    airy_zero = s ** (2 / 3) * (1 + 5 / (48 * s * s))
    quantum = 0.0
    for g, mz, md in ladders:
        unit = ((hbar * q * surface_field) ** 2 / (2 * mz * sc.m_e)) ** (1 / 3)
        quantum += (g * md * sc.m_e * kT_J / (np.pi * hbar**2)
                    * np.sum(np.exp(-unit * airy_zero / kT_J)))
    return quantum / (band_density * kT_J / (q * surface_field))


# the classical limit is approached in weak fields
assert abs(sheet_ratio(field / 100) - 1) < 0.03
confinement = sheet_ratio(field)

# Band edges, degeneracy, temperature of use, scatter between devices
nc = band_density * 1e-6
edge = kT * np.log(nc / surface_density)
edge_loss = expit(-edge / kT) ** 2 + 1 - expit((gap - edge) / kT) ** 2
z = surface_density / nc
degeneracy = float(1 + mp.polylog(1.5, -z) / z)
kT_hot = sc.k * hot / q
n_hot = nc * (hot / temperature) ** 1.5 * np.exp(-edge / kT_hot)
t_hot = 1 / (capture_coefficient * np.sqrt(hot / temperature) * n_hot)
plateau_hot = 2 * kT_hot * trap_density * area * t_hot
scatter = 1 / np.sqrt(5 * M)
single = 4 * f_grid * variance
close(np.sqrt(np.sum(single**2) * du / M) / (np.sum(single) * du),
      scatter, 1e-5)

print("INPUTS (rough Si/SiO2 values)")
print(f"temperature {temperature:.0f} K, kT {kT:.5f} eV")
print(f"gate area {area * 1e8:.1f} um2, oxide {oxide_nm:.0f} nm")
print(f"interface trap density {trap_density:.1e} 1/(cm2 eV)")
print(f"capture coefficient {capture_coefficient:.1e} cm3/s")
print(f"surface electron density {surface_density:.1e} 1/cm3")
print(f"doping {doping:.1e}, intrinsic density {intrinsic:.1e} 1/cm3")
print(f"gap {gap:.2f} eV, permittivities {eps_si:.1f} and {eps_ox:.1f}")
print("MAIN RESULTS")
print(f"capture time t {t * 1e6:.3f} us")
print(f"occupancy variance kT D A {M:.1f}, rms {np.sqrt(M):.2f} electrons")
print(f"plateau {plateau:.3e} 1/Hz")
print(f"plateau in atomic units of time "
      f"{plateau / sc.physical_constants['atomic unit of time'][0]:.3e}")
print(f"half plateau at w t = {y_half:.4f}, {y_half * to_khz:.1f} kHz")
print(f"exponent 1 at w t = {y_one:.4f}, {y_one * to_khz:.1f} kHz")
print(f"exponent 0.9 to 1.1 over {window_decades(exponent):.3f} decades")
for hertz in (1e3, 1e4, 1e5, 1e6, 1e7):
    y = 2 * np.pi * hertz * t
    print(f"{hertz / 1e3:.0f} kHz: w t {y:.5f}, S {M * t * shape(y):.3e} 1/Hz, "
          f"exponent {exponent(y):.4f}")
print(f"gate-referred plateau {gate_noise * 1e9:.1f} nV/sqrt(Hz)")
print("simulation/formula, w t 0.01-0.2, 0.8-1.2, 2.5-3.5: "
      + ", ".join(f"{r:.3f}" for r in simulation_ratio))
print("NEGLECTED EFFECTS")
print(f"potential spread {potential_spread:.3f} eV = {sigma:.3f} kT")
print(f"  plateau factor {smear_factor:.2f}, "
      f"half plateau at {y_half_smeared * to_khz:.1f} kHz")
print(f"  exponent 0.9 to 1.1 over {window_decades(smeared_exponent):.3f} decades")
print(f"oxide traps {oxide_traps:.1e} 1/(cm3 eV), decay {tunnel_nm:.2f} nm")
print(f"  1/f noise equals plateau at {corner / 1e3:.2f} kHz")
print(f"  1/f noise at 1 kHz {oxide_at_1khz:.3e} 1/Hz, "
      f"{oxide_at_1khz / plateau:.2f} plateaus")
print(f"density tilt energy {tilt_energy:.2f} eV: plateau factor {tilt_factor:.3f}")
print(f"capacitances oxide {c_ox * 1e9:.1f}, depletion {c_dep * 1e9:.1f}, "
      f"traps {c_trap * 1e9:.1f}, inversion {c_inv * 1e9:.2f} nF/cm2")
print(f"feedback at fixed gate voltage: plateau factor {feedback:.3f}")
print(f"hole/electron density ratio {hole_ratio:.1e}, "
      f"plateau loss {hole_loss(hole_ratio):.1e}")
print(f"  plateau factor if the two were equal {1 - hole_loss(1.0):.4f}")
print(f"band edge above Fermi level {edge:.3f} eV, plateau loss {edge_loss:.1e}")
print(f"degeneracy correction to electron density {degeneracy:.1e}")
print(f"band bending {bending:.3f} eV, depletion width {width * 1e9:.1f} nm")
print(f"field in Si {field * 1e-8:.3f}, in oxide {oxide_field * 1e-8:.3f} MV/cm")
print(f"confinement: quantum/classical sheet density {confinement:.3f}")
print(f"at {hot:.0f} K, same band edge: t {t_hot * 1e6:.4f} us, "
      f"plateau {plateau_hot:.3e} 1/Hz")
print(f"device-to-device scatter of plateau {100 * scatter:.2f} percent")
print("tests ok")
```

It prints:

```
INPUTS (rough Si/SiO2 values)
temperature 300 K, kT 0.02585 eV
gate area 10.0 um2, oxide 10 nm
interface trap density 1.0e+11 1/(cm2 eV)
capture coefficient 1.0e-09 cm3/s
surface electron density 1.0e+15 1/cm3
doping 1.0e+17, intrinsic density 1.0e+10 1/cm3
gap 1.12 eV, permittivities 11.7 and 3.9
MAIN RESULTS
capture time t 1.000 us
occupancy variance kT D A 258.5, rms 16.08 electrons
plateau 5.170e-04 1/Hz
plateau in atomic units of time 2.138e+13
half plateau at w t = 1.5852, 252.3 kHz
exponent 1 at w t = 1.9803, 315.2 kHz
exponent 0.9 to 1.1 over 0.147 decades
1 kHz: w t 0.00628, S 5.170e-04 1/Hz, exponent 0.0000
10 kHz: w t 0.06283, S 5.160e-04 1/Hz, exponent 0.0039
100 kHz: w t 0.62832, S 4.358e-04 1/Hz, exponent 0.2987
1000 kHz: w t 6.28319, S 4.847e-05 1/Hz, exponent 1.4729
10000 kHz: w t 62.83185, S 1.085e-06 1/Hz, exponent 1.7585
gate-referred plateau 105.5 nV/sqrt(Hz)
simulation/formula, w t 0.01-0.2, 0.8-1.2, 2.5-3.5: 0.981, 1.003, 0.989
NEGLECTED EFFECTS
potential spread 0.040 eV = 1.547 kT
  plateau factor 3.31, half plateau at 23.7 kHz
  exponent 0.9 to 1.1 over 0.420 decades
oxide traps 1.0e+17 1/(cm3 eV), decay 0.10 nm
  1/f noise equals plateau at 5.00 kHz
  1/f noise at 1 kHz 2.585e-03 1/Hz, 5.00 plateaus
density tilt energy 0.10 eV: plateau factor 0.830
capacitances oxide 345.3, depletion 107.8, traps 16.0, inversion 1.08 nF/cm2
feedback at fixed gate voltage: plateau factor 0.933
hole/electron density ratio 1.0e-10, plateau loss 4.3e-09
  plateau factor if the two were equal 0.3333
band edge above Fermi level 0.264 eV, plateau loss 1.3e-09
degeneracy correction to electron density 1.3e-05
band bending 0.714 eV, depletion width 96.1 nm
field in Si 0.149, in oxide 0.446 MV/cm
confinement: quantum/classical sheet density 0.347
at 400 K, same band edge: t 0.0437 us, plateau 3.013e-05 1/Hz
device-to-device scatter of plateau 2.78 percent
tests ok
```
